# Terrace-width equalisation and step pairing under one-sided attachment: verification in Python

```python
"""
Result under test: on a train of straight steps growing without desorption,
attachment only from the lower terrace equalises the terrace widths, while
attachment only from the upper terrace amplifies the pairing of steps.

Symbols: steps descend towards +x and advance towards +x; terrace n lies in
front of step n (it is the lower terrace of step n, the upper one of n+1).
Widths are in units of the mean width L, time in deposited layers.
d_low, d_up : attachment lengths D/k for capture from the lower / upper terrace
              (0 = perfect capture, BLOCKED = no capture)
P = F L^2 / D : flux F times diffusion time across a terrace
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.special import ive, iv

BLOCKED = 1e9
rng = np.random.default_rng(7)


def split_flux(width, d_low, d_up):
    """Atoms fed by a terrace to the step behind it and the step ahead of it."""
    total = width + d_low + d_up
    return width*(width/2 + d_up)/total, width*(width/2 + d_low)/total


def width_rates(width, d_low, d_up):
    behind, ahead = split_flux(width, d_low, d_up)
    speed = behind + np.roll(ahead, 1)
    return np.roll(speed, -1) - speed


def asymmetry(width, d_low, d_up):
    return (d_up - d_low)*(d_up + d_low)/(width + d_low + d_up)**2


# --- flux split against a hopping chain solved site by site ---------------
def hopping_chain(sites, p_left, p_right):
    """Steady occupation for unit landing rate and unit hop rate."""
    matrix = 2*np.eye(sites) - np.eye(sites, k=1) - np.eye(sites, k=-1)
    matrix[0, 0] = 1 + p_left
    matrix[-1, -1] = 1 + p_right
    return np.linalg.solve(matrix, np.ones(sites))


for p_left, p_right in [(1, 0.1), (0.3, 0.02), (0.05, 1)]:
    sites = 24
    occupation = hopping_chain(sites, p_left, p_right)
    share = p_right*occupation[-1]/sites
    span = sites + 1.0
    formula = split_flux(span, 1/p_left - 1, 1/p_right - 1)[1]/span
    assert abs(share - formula) < 1e-10

occupation = hopping_chain(800, 1, 1e-12)/801**2
assert abs(occupation.mean() - 1/3) < 0.003          # lattice error ~ 1/sites
assert abs((occupation**2).mean() - 2/15) < 0.002

# --- growth rates of Fourier patterns against a numerical Jacobian --------
count = 12
for d_low, d_up in [(0, BLOCKED), (BLOCKED, 0), (0.2, 1.5), (0.9, 0.1), (0.4, 0.4)]:
    step = 1e-4
    jacobian = np.zeros((count, count))
    for j in range(count):
        shift = step*np.eye(count)[j]
        jacobian[:, j] = (width_rates(1 + shift, d_low, d_up)
                          - width_rates(1 - shift, d_low, d_up))/(2*step)
    for k in range(count):
        phase = 2*np.pi*k/count
        mode = np.exp(1j*phase*np.arange(count))
        rate = (-asymmetry(1, d_low, d_up)*(1 - np.cos(phase))
                + 1j*np.sin(phase))
        assert np.allclose(jacobian @ mode, rate*mode, atol=1e-6)


# --- explicit solutions against integrated step positions -----------------
def march(width, from_lower, layers):
    ring = width.sum()
    start = np.concatenate([[0], np.cumsum(width)[:-1]])

    def gaps(x):
        return np.append(x[1:], x[0] + ring) - x

    def speed(t, x):
        return gaps(x) if from_lower else np.roll(gaps(x), 1)
    run = solve_ivp(speed, (0, layers), start, method="DOP853",
                    rtol=1e-11, atol=1e-12)
    return gaps(run.y[:, -1])


initial = 1 + 0.5*(rng.random(30) - 0.5)
averaged = sum(np.exp(-3.0)*3.0**k/factorial(k)*np.roll(initial, -k)
               for k in range(60))
marched = march(initial, True, 3.0)
assert np.allclose(marched, averaged, atol=1e-7)
assert initial.min() < marched.min() and marched.max() < initial.max()
small = 1 + 0.01*(rng.random(30) - 0.5)
alternating_sum = sum(np.exp(1.0)*(-1.0)**k/factorial(k)*np.roll(small, k)
                      for k in range(40))
assert np.allclose(march(small, False, 1.0), alternating_sum, atol=1e-7)

# --- variance, neighbour correlation and the sum-of-squares law -----------
size = 60
unit = np.eye(size)
nxt = np.roll(unit, 1, axis=1)                       # picks the next terrace
for sign, generator in [(-1, nxt - unit), (1, unit - nxt.T)]:
    for tau in (0.5, 3.0):
        spread = expm(tau*generator)
        covariance = spread @ spread.T
        scale = np.exp(2*sign*tau)
        assert np.isclose(covariance[0, 0], scale*iv(0, 2*tau), rtol=1e-7)
        assert np.isclose(covariance[0, 1], -sign*scale*iv(1, 2*tau), rtol=1e-7)
    start = 1 + 0.1*rng.standard_normal(size)
    squares = [((expm(t*generator) @ start - start.mean())**2).sum()
               for t in (0.699, 0.701)]
    middle = expm(0.7*generator) @ start
    law = sign*((np.roll(middle, -1) - middle)**2).sum()
    assert np.isclose((squares[1] - squares[0])/0.002, law, rtol=1e-4)


# --- full moving-boundary diffusion on two terraces, no quasi-static step --
def simulated_pair_rate(P, d_low, d_up, cells=40):
    """Growth rate per layer of the alternating pattern."""
    D, h = 1/P, 1/cells
    s = np.arange(1, cells)*h

    def rhs(t, y):
        w = y[:2]
        rho = y[2:].reshape(2, cells)/(h*w[:, None])
        g = 2*D/(h*w)
        speed = np.zeros(2)
        for _ in range(4):                           # step speed enters edges
            front = np.roll(speed, -1)
            out_left = rho[:, 0]/(d_low/D*(1 - speed/g) + 1/g)
            out_right = rho[:, -1]/(d_up/D*(1 + front/g) + 1/g)
            speed = out_left + np.roll(out_right, 1)
        front = np.roll(speed, -1)
        face_speed = (1 - s)*speed[:, None] + s*front[:, None]
        flux = (-D*np.diff(rho, axis=1)/(h*w[:, None])
                - face_speed*(rho[:, 1:] + rho[:, :-1])/2)
        flux = np.hstack([-out_left[:, None], flux, out_right[:, None]])
        gain = h*w[:, None] - np.diff(flux, axis=1)
        return np.concatenate([front - speed, gain.ravel()])
    y0 = np.concatenate([[1.01, 0.99], np.zeros(2*cells)])
    run = solve_ivp(rhs, (0, 1), y0, method="BDF", t_eval=[0.5, 1.0],
                    rtol=1e-8, atol=1e-11)
    gap = run.y[0] - run.y[1]
    return np.log(gap[1]/gap[0])/0.5


P_test = 0.02
storage_low = simulated_pair_rate(P_test, 0, BLOCKED)
storage_up = simulated_pair_rate(P_test, BLOCKED, 0)
# the storage formula is first order in P, so errors of order P^2 remain
assert abs(storage_low + 2/(1 - 2*P_test)) < 10*P_test**2
assert abs(storage_up - 2/(1 + 2*P_test)) < 10*P_test**2
P_small = 0.001
for d_low, d_up in [(0, 0.5), (0.5, 0)]:
    rate = simulated_pair_rate(P_small, d_low, d_up)
    assert abs(rate + 2*asymmetry(1, d_low, d_up)) < 10*P_small

# --- shot-noise floor against random deposition, capture from below only ---
grain, dt, ring_size = 1e-3, 0.01, 8                 # grain = A/(L W)
noisy = np.ones((2000, ring_size))
for _ in range(1000):
    landed = rng.poisson(noisy*dt/grain)
    noisy += grain*(np.roll(landed, -1, axis=1) - landed)
noise_ratio = noisy.var()/(grain*(1 - 1/ring_size))
assert abs(noise_ratio - 1) < 0.06                   # 1 % time step + sampling


# --- meandering steps: two-dimensional spectral solution ------------------
def meander_formula(Q):
    return (1 + Q*np.sinh(Q))/np.cosh(Q) - 1


def meander_numeric(Q, from_lower, order=14, ny=16, height=1e-3):
    node = np.cos(np.pi*np.arange(order + 1)/order)
    c = np.ones(order + 1)
    c[0] = c[-1] = 2
    c *= (-1.0)**np.arange(order + 1)
    gap = node[:, None] - node[None, :] + np.eye(order + 1)
    diff_u = np.outer(c, 1/c)/gap
    diff_u -= np.diag(diff_u.sum(axis=1))
    diff_u *= 2                                      # terrace 0 < u < 1
    k = np.fft.fftfreq(ny, 1/ny)
    k[ny//2] = 0
    diff_y = Q*np.fft.ifft(1j*k[:, None]*np.fft.fft(np.eye(ny), axis=0),
                           axis=0).real
    angle = 2*np.pi*np.arange(ny)/ny
    slope = np.tile(-height*Q*np.sin(angle), order + 1)[:, None]
    bend = np.tile(-height*Q**2*np.cos(angle), order + 1)[:, None]
    Du = np.kron(diff_u, np.eye(ny))
    Dy = np.kron(np.eye(order + 1), diff_y)
    operator = (1 + slope**2)*(Du @ Du) - 2*slope*(Du @ Dy) - bend*Du + Dy @ Dy
    normal = (1 + slope**2)*Du - slope*Dy
    source = -np.ones(ny*(order + 1))
    right, left = slice(0, ny), slice(ny*order, None)
    capture, wall = (left, right) if from_lower else (right, left)
    operator[capture] = np.eye(ny*(order + 1))[capture]
    operator[wall] = normal[wall]
    source[capture] = source[wall] = 0
    rho = np.linalg.solve(operator, source)
    speed = (normal @ rho)[capture]*(1 if from_lower else -1)
    return 2*np.mean(speed*np.cos(angle))/height


for Q in (0.5, 1.0, 2.0):
    assert abs(meander_numeric(Q, True) - meander_formula(Q)) < 1e-4
    assert abs(meander_numeric(Q, False) + meander_formula(Q)) < 1e-4


# --- worked example: rough values for Ag on vicinal Ag(111) ---------------
def layers_until(target, d_low, d_up, start=0.1):
    def reached(t, w):
        return (w[1] - w[0])/2 - target
    reached.terminal = True
    run = solve_ivp(lambda t, w: width_rates(w, d_low, d_up), (0, 100),
                    [1 - start, 1 + start], events=reached,
                    rtol=1e-10, atol=1e-12)
    return run.t_events[0][0]


spacing, miscut, flux, temperature = 0.289, 1.0, 0.01, 300.0
hop_barrier, edge_barrier, attempt = 0.10, 0.13, 1e12
desorb_energy, adatom_energy, capture_number = 2.2, 0.7, 3.0
coherent, wavelength = 100.0, 100.0
kT = const.k*temperature/const.e
step_height = spacing*np.sqrt(2/3)
site_area = spacing**2*np.sqrt(3)/2
L = step_height/np.tan(np.radians(miscut))
D = spacing**2*attempt*np.exp(-hop_barrier/kT)/4
P = flux*L**2/D
d_edge = spacing*(np.exp(edge_barrier/kT) - 1)
d = d_edge/L
S = asymmetry(1, 0, d)

ideal_down = layers_until(0.01, 0, BLOCKED)
ideal_touch = layers_until(1.0, BLOCKED, 0)
assert abs(ideal_down - np.log(10)/2) < 1e-6
assert abs(ideal_touch - np.log(10)/2) < 1e-6
real_down = layers_until(0.01, 0, d)
real_touch = layers_until(1.0, d, 0)

train = 1 + 0.2*rng.standard_normal(40)
train /= train.mean()


def touching(t, w):
    return w.min()


touching.terminal = True
run = solve_ivp(lambda t, w: width_rates(w, BLOCKED, 0), (0, 20), train,
                events=touching, rtol=1e-9, atol=1e-11)
touch_time = run.t_events[0][0]
touched = run.y_events[0][0]
narrow = int(touched.argmin())
smoothed = march(train, True, touch_time)
assert smoothed.std() < train.std() < touched.std()

print("INPUTS (rough, Ag on Ag(111))")
print(f"atom spacing {spacing} nm, miscut {miscut} deg, T {temperature} K")
print(f"flux {flux} layer/s, attempt rate {attempt:.0e} 1/s")
print(f"hop barrier {hop_barrier} eV, extra edge barrier {edge_barrier} eV")
print(f"desorption {desorb_energy} eV, adatom formation {adatom_energy} eV")
print(f"capture number {capture_number}, coherent step length {coherent} nm")
print("DERIVED")
print(f"kT = {kT:.5f} eV")
print(f"step height = {step_height:.4f} nm, site area = {site_area:.4f} nm^2")
print(f"mean terrace width L = {L:.2f} nm")
print(f"time per layer = {1/flux:.0f} s")
print(f"diffusion constant D = {D:.3e} nm^2/s")
print(f"attachment length d of edge barrier (row spacing taken as atom spacing) = {d_edge:.2f} nm, d/L = {d:.3f}")
print(f"asymmetry factor S = {S:.4f} (1 = ideal one-sided)")
print("ALTERNATING 10 % MIS-SPACING")
print(f"ideal, lower only: to 1 % in {ideal_down:.4f} layers"
      f" = {ideal_down/flux:.1f} s")
print(f"ideal, upper only: steps touch at {ideal_touch:.4f} layers"
      f" = {ideal_touch/flux:.1f} s")
print(f"finite barrier, upper side: to 1 % in {real_down:.4f} layers"
      f" = {real_down/flux:.1f} s")
print(f"finite barrier, lower side: touch at {real_touch:.4f} layers"
      f" = {real_touch/flux:.1f} s")
print("UNCORRELATED WIDTHS, INFINITE TRAIN (ideal)")
for tau in (1, 10, 100):
    print(f"lower only, {tau} layers: rms factor {np.sqrt(ive(0, 2*tau)):.4f},"
          f" neighbour corr. {ive(1, 2*tau)/ive(0, 2*tau):+.4f}")
for tau in (0.5, 1.0):
    print(f"upper only, {tau} layers: rms factor"
          f" {np.sqrt(np.exp(2*tau)*iv(0, 2*tau)):.4f},"
          f" neighbour corr. {-iv(1, 2*tau)/iv(0, 2*tau):+.4f}")
print("RANDOM TRAIN OF 40 TERRACES (ideal)")
print(f"initial rms = {train.std():.4f} L, narrowest {train.min():.4f} L")
print(f"upper only: first contact at {touch_time:.4f} layers,"
      f" rms {touched.std():.4f} L")
print(f"terrace behind the contact {touched[narrow-1]:.4f} L,"
      f" ahead {touched[(narrow+1) % 40]:.4f} L")
print(f"lower only at the same time: rms {smoothed.std():.4f} L")
print("CHECKS OF THE QUASI-STATIC LIMIT AND NOISE")
print(f"P = {P_test}: simulated pair rate, lower only {storage_low:.4f},"
      f" formula {-2/(1-2*P_test):.4f} per layer")
print(f"P = {P_test}: simulated pair rate, upper only {storage_up:.4f},"
      f" formula {2/(1+2*P_test):.4f} per layer")
print(f"random deposition: variance / formula = {noise_ratio:.3f}")
print("NEGLECTED EFFECTS (ideal lower-only capture, all widths L)")
Q = 2*np.pi*L/wavelength
print(f"meander, wavelength {wavelength:.0f} nm: qL = {Q:.4f}, rate"
      f" {meander_formula(Q):+.4f} per layer (no stiffness)")
print(f"storage parameter P = {P:.2e}")
nuclei = capture_number*(2/15)*P*L**4/site_area**2
print(f"nuclei per area L x L per layer = {nuclei:.2e}")
floor = np.sqrt(site_area/(L*coherent))
print(f"shot-noise floor of width = {100*floor:.2f} % of L")
residence = L**2/(3*D)
lost = residence*attempt*np.exp(-desorb_energy/kT)
print(f"adatom lifetime = {residence:.2e} s, desorbed fraction = {lost:.1e}")
exchange = np.exp(-adatom_energy/kT)/P
print(f"thermal exchange / deposition, D rho_eq/(F L^2) = {exchange:.1e}")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough, Ag on Ag(111))
atom spacing 0.289 nm, miscut 1.0 deg, T 300.0 K
flux 0.01 layer/s, attempt rate 1e+12 1/s
hop barrier 0.1 eV, extra edge barrier 0.13 eV
desorption 2.2 eV, adatom formation 0.7 eV
capture number 3.0, coherent step length 100.0 nm
DERIVED
kT = 0.02585 eV
step height = 0.2360 nm, site area = 0.0723 nm^2
mean terrace width L = 13.52 nm
time per layer = 100 s
diffusion constant D = 4.363e+08 nm^2/s
attachment length d of edge barrier (row spacing taken as atom spacing) = 43.85 nm, d/L = 3.244
asymmetry factor S = 0.5842 (1 = ideal one-sided)
ALTERNATING 10 % MIS-SPACING
ideal, lower only: to 1 % in 1.1513 layers = 115.1 s
ideal, upper only: steps touch at 1.1513 layers = 115.1 s
finite barrier, upper side: to 1 % in 1.9704 layers = 197.0 s
finite barrier, lower side: touch at 1.9471 layers = 194.7 s
UNCORRELATED WIDTHS, INFINITE TRAIN (ideal)
lower only, 1 layers: rms factor 0.5554, neighbour corr. +0.6978
lower only, 10 layers: rms factor 0.2996, neighbour corr. +0.9747
lower only, 100 layers: rms factor 0.1680, neighbour corr. +0.9975
upper only, 0.5 layers: rms factor 1.8551, neighbour corr. -0.4464
upper only, 1.0 layers: rms factor 4.1041, neighbour corr. -0.6978
RANDOM TRAIN OF 40 TERRACES (ideal)
initial rms = 0.2080 L, narrowest 0.5382 L
upper only: first contact at 0.6119 layers, rms 0.4487 L
terrace behind the contact 1.9111 L, ahead 1.7164 L
lower only at the same time: rms 0.1364 L
CHECKS OF THE QUASI-STATIC LIMIT AND NOISE
P = 0.02: simulated pair rate, lower only -2.0839, formula -2.0833 per layer
P = 0.02: simulated pair rate, upper only 1.9233, formula 1.9231 per layer
random deposition: variance / formula = 1.033
NEGLECTED EFFECTS (ideal lower-only capture, all widths L)
meander, wavelength 100 nm: qL = 0.8494, rate +0.3098 per layer (no stiffness)
storage parameter P = 4.19e-09
nuclei per area L x L per layer = 1.07e-02
shot-noise floor of width = 0.73 % of L
adatom lifetime = 1.40e-07 s, desorbed fraction = 1.5e-32
thermal exchange / deposition, D rho_eq/(F L^2) = 4.2e-04
finished without a failed check
```
